# Choosing the event clock for kinetic Monte Carlo under a precursor pulse

## The decision

You have adsorption energies and reaction barriers from electronic-structure calculations and want the coverage and roughness left by one pulse of an atomic layer deposition process. The kinetic Monte Carlo stage that takes these barriers needs a rule for advancing time while the pressure changes. A frozen clock holds the rates at their values after the last event. An integrated clock follows the pressure up to the next event. In the example below, a 400-site patch ends, on average over repeated runs, with 89% of its sites reacted under the integrated clock and about 57% under the frozen one, with identical barriers, pressure and lattice.

The choice matters most when a small lattice meets a pulse that starts from low pressure. A different approximation, replacing the whole pulse by a square one, has different consequences and is treated separately.

## What the clock must sample

Let the surface configuration be fixed from time $t$ until the next event. The pressure $p(s)$ is prescribed and uniform, the temperature is constant, and each event rate depends only on the present configuration and time.

Kinetic gas theory gives the adsorption rate. A gas of density $n=p/k_BT$ and mean speed $\bar v=\sqrt{8k_BT/\pi m}$ strikes a surface with flux

$$
\frac{n\bar v}{4}=\frac{p}{4k_BT}\sqrt{\frac{8k_BT}{\pi m}}
=\frac{p}{\sqrt{2\pi mk_BT}} .
$$

Multiplication by the site area $A$ and the sticking probability $s_0$ gives a rate $cp$ per empty site, with

$$
c=\frac{s_0A}{\sqrt{2\pi mk_BT}} .
$$

Neighbours may reduce this rate by a weight $w_i$. With $a=c\sum_i w_i$ over empty sites, and $b$ the summed rate of thermal events,

$$
R(s)=a\,p(s)+b .
$$

Let $S(s)$ be the probability that nothing has happened by time $s$. Surviving a further short interval has probability $1-R(s)\,ds$, so

$$
S(s+ds)=S(s)[1-R(s)\,ds],\qquad \frac{dS}{ds}=-R(s)S(s).
$$

Since $S(t)=1$, integration gives

$$
S(s)=\exp\left[-\int_t^s R(t')\,dt'\right].
$$

Draw $u$ uniformly on $(0,1)$ and define the event time by $S(s)=u$. Because $S$ decreases, the event comes later than some time $x$ when $u<S(x)$, which has probability $S(x)$, as required. Taking the logarithm,

$$
\int_t^s R(t')\,dt'=E,\qquad E=-\ln u. \tag{1}
$$

If the integral up to the stop time is smaller than $E$, no event occurs. This outcome is part of the distribution and must not be redrawn. For one empty site with irreversible adsorption, the pulse used below leaves the site empty with probability 0.049.

The channel is chosen next. The probability density that channel $j$, with rate $r_j$, fires first and does so at $s$ is $r_j(s)S(s)$. The density for any event at $s$ is $R(s)S(s)$. Their ratio is

$$
P(j\,|\,s)=\frac{r_j(s)}{R(s)} . \tag{2}
$$

The rates in (2) belong to the event time, not to the previous event. Consider five empty sites and one adduct at the start of the example pulse. Adsorption is the next event with probability 0.1415, computed from a product of short survival steps; sampling with (1) and (2) gave 0.146 in 20,000 draws. Rates frozen at the start give 0.0009, since they miss the pressure rise.

After the event, the configuration is updated and a new $E$ is drawn. The new hazard depends only on the new configuration and the current time, so nothing from the previous wait is needed.

## Solving for the event time

Take a valve that opens at time zero and closes at $t_p$. With peak pressure $p_0$, residual pressure $p_b$ and $\Delta=p_0-p_b$, let

$$
p(s)=p_0-\Delta e^{-s/\tau}\quad(0\le s\le t_p),
$$

$$
p(s)=p_b+p_ce^{-(s-t_p)/\tau}\quad(s>t_p),
$$

where $p_c=\Delta(1-e^{-t_p/\tau})$ makes the pressure continuous. Within the pulse, integration gives

$$
\int_t^s p\,dt'=p_0(s-t)+\Delta\tau\left(e^{-s/\tau}-e^{-t/\tau}\right).
$$

Set $x=s-t$, $\alpha=ap_0+b$ and $\beta=a\Delta\tau e^{-t/\tau}$. Equation (1) becomes

$$
\alpha x+\beta(e^{-x/\tau}-1)=E. \tag{3}
$$

To solve it, define $z=-(\beta/\alpha\tau)e^{-x/\tau}$. Dividing (3) by $\alpha$ and rearranging gives

$$
x=\frac{E+\beta}{\alpha}+\tau z .
$$

Inserting this $x$ in the definition of $z$ and multiplying by $e^z$ yields

$$
ze^z=-\frac{\beta}{\alpha\tau}
\exp\left[-\frac{E+\beta}{\alpha\tau}\right].
$$

The Lambert function $W$ is the inverse of $z\mapsto ze^z$. Here $\beta/\alpha\tau\le\Delta/p_0\le1$ and $x>0$, so $z>-1$, which selects the principal branch:

$$
x=\frac{E+\beta}{\alpha}+\tau W_0\left(-\frac{\beta}{\alpha\tau}
\exp\left[-\frac{E+\beta}{\alpha\tau}\right]\right). \tag{4}
$$

During the purge the same formula holds with $\alpha=ap_b+b>0$ and $\beta=-ap_c\tau e^{-(t-t_p)/\tau}$. Its exponential can overflow when $\alpha$ is small, in which case a numerical root is safer.

Each form of (4) holds within one segment. If the integral $H$ of $R$ up to closure is less than $E$, continue from $t_p$ with the remainder $E-H$.

Newton's method shows how the two clocks are related. Write $G(s)=\int_t^sR\,dt'-E$, so that $G'(s)=R(s)$. Starting at $s=t$, where $G=-E$, the first iterate is

$$
s_1=t-\frac{G(t)}{G'(t)}=t+\frac{E}{R(t)} . \tag{5}
$$

This is the frozen-clock answer: the frozen clock stops the root search after one step.

While the pressure rises, $R$ increases and $G$ is convex. Its tangents lie below it, so $G(s_1)\ge0$: the frozen time is too late, and further iterates descend to the root. If $s_1$ passes the valve closure although the root lies before it, start from $t_p$ instead. While the pressure falls, $G$ is concave, the frozen time is too early, and the iterates climb to the root.

## When one frozen step is good enough

Suppose $R$ changes little during the wait. Expanding (1) to second order in $x$ gives

$$
E=Rx+\tfrac12R'x^2,
$$

with $R$ and $R'$ taken at $t$. To leading order $x=E/R$; putting this in the quadratic term gives

$$
x=\frac{E}{R}-\frac{R'E^2}{2R^3}.
$$

Relative to the frozen wait, the frozen error is therefore

$$
\frac{E/R-x}{E/R}=\frac{R'E}{2R^2}. \tag{6}
$$

For a given surface composition, $R$ and $R'$ both scale with the number of sites $N$, so this error falls as $1/N$. In the example, a bare 400-site patch at 5 ms has $R=9465\ \mathrm{s^{-1}}$ and $R'/R^2=0.0162$. For $E=1$, equation (6) predicts an error of 0.81%; the full solution gives 0.80%.

The expansion fails at valve opening. There the frozen clock sees only the residual pressure, and its first wait on a bare lattice is exponentially distributed with mean

$$
\bar T_{\rm frozen}=\frac{1}{Ncp_b}. \tag{7}
$$

With probability $\exp(-Ncp_bt_p)$ it has no event before the valve closes, which leaves at most the purge tail for adsorption. If $p_b=0$ and no thermal event is possible, it never starts.

For the correct clock, take $p_b\ll p_0$ and times short compared with $\tau$ but long compared with $\tau p_b/p_0$, so that $p\simeq p_0s/\tau$. The integrated rate is then $Ncp_0s^2/2\tau$. Integrating the survival probability gives the mean first wait

$$
\bar T\simeq\int_0^\infty e^{-Ncp_0s^2/2\tau}\,ds
=\sqrt{\frac{\pi\tau}{2Ncp_0}} . \tag{8}
$$

It falls only as $N^{-1/2}$, but it does not rely on the residual pressure. Equation (7) therefore supplies a practical check: the frozen start does little harm to the coverage when $Ncp_b\tau\gg1$, because the first event then comes early in the rise. The relative error of that first wait can still be large.

## A hafnium amide half-cycle

The example describes tetrakis(dimethylamido)hafnium, of mass 354.8 u, on a hydroxylated surface at 500 K, as used to grow HfO$_2$. The parameters are rough typical values: $p_0=0.1$ Torr, $p_b=10^{-4}$ Torr, $t_p=50$ ms, $\tau=10$ ms, $A=0.36\ \mathrm{nm^2}$ and $s_0=0.002$. An adsorbed adduct can desorb over 1.10 eV or react by ligand exchange over 1.05 eV, both with prefactor $10^{13}\ \mathrm{s^{-1}}$. The run stops at 150 ms.

These inputs give $cp_0=60.05\ \mathrm{s^{-1}}$, $cp_b=0.0600\ \mathrm{s^{-1}}$, $k_{\rm des}=81.8\ \mathrm{s^{-1}}$ and $k_{\rm rea}=260.9\ \mathrm{s^{-1}}$.

For 400 sites, (7) gives a frozen first wait of $1/(400\times0.06005)=0.0416$ s, or 41.6 ms. Equation (8) gives $\sqrt{\pi(0.01)/(2\times400\times60.05)}=0.81$ ms for the correct clock, in agreement with the full integral, 0.813 ms. For the particular draw $E=1$, Newton's iterates are 41.6, 9.37, 4.03, 2.00, 1.19, 0.946 and 0.917 ms. The first is the frozen answer.

Here the sites are independent. The probabilities $\theta_A$ of an adduct and $\theta$ of a reacted site obey

$$
\dot\theta_A=cp(1-\theta_A-\theta)-(k_{\rm des}+k_{\rm rea})\theta_A,
\qquad \dot\theta=k_{\rm rea}\theta_A .
$$

Integration gives $\theta=0.890$ at the stop time. Over 200 patches the integrated clock gives 0.891 and the frozen clock 0.590. The frozen value has a standard error of 0.024, because the patches scatter widely; averaging the rate equations over the random start delay predicts 0.567.

The missing coverage comes from the first wait. When only that event is timed correctly and all later ones are frozen, the mean returns to 0.893. Its difference from 0.890 is about 2.5 standard errors, and longer sampling confirms a small upward bias of about 0.004. It arises in the purge, where the falling pressure makes frozen adsorption times too early. The predicted probability of no event before the valve closes is $e^{-1.20}=0.30$; this happened in 28% of the frozen runs.

With 4000 sites the frozen wait drops to about 4 ms, and 20 runs give a mean coverage of 0.887 with a standard error of about 0.003. Longer sampling gives 0.884, with a patch-to-patch spread of 0.014 against the binomial 0.005. Near agreement of the mean on a large lattice therefore validates neither the fluctuations there nor the frozen clock on a small lattice.

## What happens to roughness

Let $\hat\theta$ be the reacted fraction of one patch. For independent sites its variance is $\theta(1-\theta)/N$. If each reacted site adds height $h$, the height variance within that patch is $h^2\hat\theta(1-\hat\theta)$. Averaging over patches,

$$
\langle\hat\theta-\hat\theta^2\rangle
=\theta-\left[\theta^2+\frac{\theta(1-\theta)}N\right]
=\theta(1-\theta)\left(1-\frac1N\right).
$$

With $h=0.10$ nm, the rms one-cycle roughness is 0.031 nm, both from this law and from the integrated clock. This $h$ is the volume of one HfO$_2$ unit, about 0.036 nm$^3$, spread over the site area. An atomic step is nearer 0.3 nm, so these values serve to compare clocks and are not a measurable roughness. The frozen clock gives 0.036 nm.

This modest change hides a larger error between patches. A frozen first wait $T$ delays all sites of a patch together. If $\theta_T$ is the coverage expected after that delay, the variance separates approximately into

$$
\mathrm{Var}(\hat\theta)=
\frac{\langle\theta_T(1-\theta_T)\rangle}{N}+\mathrm{Var}(\theta_T).
$$

The second term is an artefact of the clock. In the 200 runs the patch-to-patch standard deviation of coverage rises from 0.015 to 0.335, and that of the mean height from 0.0015 to 0.034 nm. Such scatter could be mistaken for long-wavelength roughness. It is therefore worth comparing the spread of repeated runs with the binomial value, here 0.016, when sites are independent.

## Replacing the pulse by a square one

Holding $p=p_0$ for the whole open time is a separate approximation. Up to long purge times, the dose above the residual pressure in the smooth pulse is

$$
\Delta\left[t_p-\tau(1-e^{-t_p/\tau})\right]
+\Delta\tau(1-e^{-t_p/\tau})=\Delta t_p .
$$

The dose lost during the rise returns in the purge tail, so the square pulse delivers the same total. At 10 ms, however, it has filled 39% of the sites instead of 17%. At 150 ms the occupied fractions are 0.888 and 0.890. The square pulse serves here for the final coverage but not for the uptake curve. These mean-field errors do not depend on lattice size.

## Interactions, barriers and the real process

Equations (1) and (2) do not require independent sites. As a test, a four-site ring was given an adsorption rate reduced by a factor 0.3 for each occupied neighbour. At 20 ms, its full 81-state master equation gives an occupied fraction of 0.320; 10,000 runs with the integrated clock give 0.321. The frozen clock gives less than 0.002, since only 0.5% of its runs start at all.

The correct clock cannot repair the physical input. An adduct reacts rather than desorbs with probability $q=k_{\rm rea}/(k_{\rm rea}+k_{\rm des})=0.76$. If its lifetime, here 2.9 ms, is short compared with both the pulse and the adsorption time $1/cp_0$, here 17 ms, few sites hold an adduct and empty sites are consumed at the effective rate $qcp$, and

$$
\theta\simeq1-e^{-qcp_0t_p}=1-e^{-0.76\times3.0}\simeq0.90 .
$$

Lowering the desorption barrier by 0.1 eV, with sticking and the reaction barrier fixed, multiplies $k_{\rm des}$ by about ten and reduces $q$ to 0.24. The estimate becomes 0.51, and the full rate equations give 0.50. Raising the temperature by 10 K at fixed sticking leaves the coverage at 0.890, because the lower impingement rate and the faster thermal steps cancel; 500 K lies near the maximum of the coverage, which falls to 0.77 at 450 K. In this example the difference between the two barriers thus deserves more care than a small temperature error. It is not the only sensitive input. Raising both barriers by 0.1 eV gives 0.80, and the equal prefactors are an assumption: desorption of a large molecule can have a larger prefactor, and $10^{14}\ \mathrm{s^{-1}}$ for desorption alone gives 0.51.

In a real hafnium amide process, bulky ligands shield neighbouring sites, which breaks the independent-site assumption. The same factor of 0.3 on the small ring lowers the final reacted fraction from 0.89 to 0.58; this shows that the effect is large, but it is not a prediction for an extended surface, where a site with more than two neighbours can be shielded more strongly. The model's mean height per cycle, $0.10\times0.89=0.089$ nm, is of the usual order for such processes, but $h$ was an input, so this is no confirmation. Depletion of the gas matters less here. Balancing steady diffusion through a layer of thickness $L$ against uptake by a bare wafer gives a relative pressure drop $\gamma/(1+\gamma)$, with $\gamma=s_0\bar vL/4D$. For $L=1$ cm, a rough $D=100\ \mathrm{cm^2/s}$ and $\bar v=173$ m/s, the drop is 8%. The diffusion time $L^2/D=10$ ms is, however, as long as $\tau$, so such a layer would also delay the pressure rise at the surface, by about $L^2/2D=5$ ms. This changes the early uptake strongly, while the final coverage only drops from 0.890 to about 0.884. Deep trenches need a local pressure history instead of the prescribed one.

## Recommended use

- Use the integrated clock whenever a run starts near zero pressure, contains few sites, or is meant to yield fluctuations. Select the channel with the rates at the event time.
- Accept the frozen clock if $|R'|/R^2\ll1$ throughout the part of the run that matters. At valve opening on a bare surface this ratio is about $p_0/(Ncp_b^2\tau)$ and may be large; for the coverage alone, $Ncp_b\tau\gg1$ is enough there.
- Use a square pulse for final coverage only after comparing it with the smooth pulse for your own rates.
- Once the clock is settled, vary the desorption barrier, its prefactor and the steric factor before interpreting small differences in coverage.

The complete values are in the numerical output below.

## Calculated quantities

```
temperature 500 K; precursor mass 354.8 u
peak, residual pressure: 0.100, 1.0e-04 Torr
pulse, rise/purge time, stop: 50, 10, 150 ms
site area 0.36 nm^2; sticking 0.002; step 0.10 nm
barriers: desorption 1.10, reaction 1.05 eV; prefactor 1e+13 1/s
adsorption rate per empty site at peak: 60.05 1/s
adsorption rate per empty site at residual: 0.0600 1/s
desorption, reaction rate: 81.8, 260.9 1/s
patch: 400 sites, 200 runs per rule
first event for E=1, exact root: 0.9166 ms
Newton iterates: 41.6330, 9.3749, 4.0274, 1.9986, 1.1895, 0.9461, 0.9171 ms
mean first wait, exact: 0.813 ms; frozen: 41.63 ms
at 5 ms, bare patch: R = 9465 1/s, R'/R^2 = 0.01624
at 5 ms, E=1: wait exact 104.81, frozen 105.65 us
relative frozen-step error 0.00797; leading law 0.00812
5 empty + 1 adduct: adsorption-first probability, product 0.1415
  same, sampled 0.1456; frozen rates at t=0 0.00088
one site, no adsorption by stop: product 0.0494, sampled 0.0512
ring of 4, steric factor 0.3, at 20 ms, 10000 runs
  occupied fraction: master 0.3195, KMC 0.3206, frozen 0.0010
  largest deviation over 81 states: 2.01 standard errors
reacted fraction, rate equations: 0.8902
reacted fraction, KMC exact clock: 0.8913
reacted fraction, KMC frozen clock: 0.5897
  predicted from random start delay: 0.5671
reacted fraction, frozen after exact first event: 0.8930
frozen runs missing the pulse: 0.280; law 0.301
patch coverage spread: binomial 0.0156, exact 0.0149, frozen 0.3350
patch mean-height spread: exact 0.00149, frozen 0.03350 nm
one-cycle rms site roughness: law 0.0312, exact 0.0311, frozen 0.0361 nm
frozen clock, 4000 sites, 20 runs: reacted fraction 0.8870
occupied at 10 ms: real pulse 0.1714, square pulse 0.3858
occupied at stop: real pulse 0.8902, square pulse 0.8884
neglected: steric factor 0.3 on ring gives reacted 0.5777
neglected: desorption barrier 0.1 eV lower gives 0.5006
neglected: surface 10 K hotter gives 0.8899
gas layer 1 cm, diffusivity 100 cm^2/s, mean speed 173 m/s
neglected: pressure drop at bare wafer 8.0 %
```
